Moving heat source: the Rosenthal quasi-steady field in a half-space and in a thin sheet

A point source of constant power P that moves at constant speed v over a conducting body carries a temperature field of fixed shape along with it. This page derives that field for a half-space and for a plate, the cooling rate on the track behind the source, and the limit in which the source in a plate acts as a line source. The last section evaluates the plate result for an aluminium sheet 1 mm thick.


1. Premises and conventions

• The body is homogeneous, isotropic and at rest. Its thermal conductivity k and its heat capacity per unit volume C are constants, and its diffusivity is α = k/C.
• Heat moves by conduction alone, and there is no phase change.
• The half-space fills z ≥ 0, with z pointing into the body. The plate fills 0 ≤ z ≤ d. Both extend without bound in x and y.
• The faces are adiabatic, apart from the point where the source delivers its heat.
• P is the power absorbed by the body. It enters at the surface point x = vt, y = 0, z = 0, with v > 0, so the source moves towards +x.
• The body was at the uniform temperature T0 before the source was switched on. "Quasi-steady" means the limit of a long running time at a fixed position relative to the source.

The coordinate in the source frame is ξ = x − vt. Points ahead of the source have ξ > 0, and points behind it have ξ < 0. Further abbreviations are

θ = T − T0
λ = v/(2α)
r = √(ξ² + y²)
R = √(ξ² + y² + z²)

Here r is the distance from the source measured in the plane, R is the distance in space, and 1/λ is a length.


2. One short release of heat

In the body the temperature rise obeys the heat equation

∂θ/∂t = α ∇²θ.   (1)

Let a quantity of heat Q be released at the surface point x = y = z = 0 of the half-space, and let s be the time since the release. The rise is

θ = 2Q/[C(4παs)^(3/2)] · exp[−(x² + y² + z²)/(4αs)].   (2)

Three properties establish this:

a) Differentiation shows that (2) satisfies (1), with s in the place of t.
b) The expression is even in z, so ∂θ/∂z = 0 at z = 0. The surface is adiabatic after the release.
c) The Gaussian divided by (4παs)^(3/2) has the integral 1 over all space, hence 1/2 over the half-space. The factor 2 makes the heat content ∫Cθ dV equal to Q. As s → 0 this heat concentrates at the origin.


3. Superposition along the track

Equation (1) is linear, so the rises due to successive releases add. Consider the field at time t. The heat P ds that was released a time s earlier entered at x = v(t − s). Measured from that point, the x-distance to the field point is

x − v(t − s) = ξ + vs.

If the source has been running for a time τ, equation (2) gives

θ = ∫₀^τ 2P/[C(4παs)^(3/2)] · exp{−[(ξ + vs)² + y² + z²]/(4αs)} ds.   (3)

Expanding the square gives

(ξ + vs)² + y² + z² = R² + 2ξvs + v²s².

Division by 4αs splits the exponent into three parts:

−R²/(4αs) − vξ/(2α) − v²s/(4α) = −R²/(4αs) − λξ − αλ²s.

The middle part does not contain s and leaves the integral. For R > 0 the first part suppresses the integrand at small s, and the last part suppresses it at large s. The integral therefore converges as τ → ∞, and the quasi-steady field is

θ = 2P exp(−λξ)/[C(4πα)^(3/2)] · J,   (4)

J = ∫₀^∞ s^(−3/2) exp(−a/s − bs) ds, with a = R²/(4α) and b = αλ².

The time t has dropped out except through ξ. This is the statement that the field travels with the source.


4. The integral J

Substitute s = 1/w². Then s^(−3/2) = w³ and ds = −2w⁻³ dw, so

J = 2 ∫₀^∞ exp(−aw² − b/w²) dw.

Define p = √a·w − √b/w. Completing the square gives

aw² + b/w² = p² + 2√(ab),

and therefore J = 2 exp[−2√(ab)]·I with I = ∫₀^∞ exp(−p²) dw.

The substitution w → √(b/a)/w turns p into −p and leaves p² unchanged. It gives a second form of the same integral:

I = ∫₀^∞ √(b/a)·w⁻² exp(−p²) dw.

Multiply each form by √a and add them:

2√a·I = ∫₀^∞ (√a + √b/w²) exp(−p²) dw.

The bracket is dp/dw, and p rises from −∞ to +∞ as w runs from 0 to ∞. The right-hand side is thus the Gaussian integral √π. Hence I = √π/(2√a), and

J = √(π/a) · exp[−2√(ab)].   (5)

With the values of a and b above, √(π/a) = 2√(πα)/R and 2√(ab) = λR.


5. The half-space field

Insert (5) into (4). Since (4πα)^(3/2) = 8(πα)^(3/2), the prefactor becomes

2P/[8C(πα)^(3/2)] · 2√(πα)/R = P/(2παCR) = P/(2πkR).

The result is

T − T0 = P exp[−v(R + ξ)/(2α)]/(2πkR).   (6)

Check of the differential equation. At a fixed material point, x is constant and ξ falls at the rate v. For a field that depends on time through ξ alone,

∂T/∂t = −v ∂θ/∂ξ.   (7)

Equation (1) then reads α∇²θ + v ∂θ/∂ξ = 0. Writing θ = exp(−λξ)·φ and using v/α = 2λ, the terms in ∂φ/∂ξ cancel, and ∇²φ = λ²φ remains. For a function of R alone, ∇²φ = (1/R) d²(Rφ)/dR². The choice φ = exp(−λR)/R satisfies this for R > 0, in agreement with (6).

Check of the power. On a hemisphere of radius R around the source, −k ∂θ/∂R tends to P/(2πR²) as R → 0. The area of the hemisphere is 2πR², so the heat flow out of the source is P.

Direction matters through the sum R + ξ. Directly ahead of the source ξ = R, and the exponential is exp(−vR/α). Directly behind it ξ = −R, and the exponential is 1. At equal distances the rise behind is thus exp(vR/α) times the rise ahead.


6. Cooling rate on the track behind the source

On the surface centreline behind the source, y = z = 0 and ξ = −R. Equation (6) reduces to

θ = P/(2πkR) = −P/(2πkξ).   (8)

The diffusivity and the speed have dropped out of the rise at a given distance. Differentiation gives ∂θ/∂ξ = P/(2πkξ²), and (7) yields

∂T/∂t = −vP/(2πkR²).

To express this through the temperature, take R = P/(2πkθ) from (8):

∂T/∂t = −2πkv(T − T0)²/P.   (9)

The minus sign states that the material on the track cools. At a given temperature the cooling rate is proportional to v and inversely proportional to P.


7. The plate: release of heat between two adiabatic faces

In a plate the spreading of a short release factorises into a part in the plane and a part across the thickness. The part in the plane is

exp[−(x² + y²)/(4αs)]/(4παs),

whose integral over the plane is 1. The part across the thickness, g(z, s), must satisfy ∂g/∂s = α ∂²g/∂z², have zero slope at z = 0 and z = d, and start as a unit of heat at z = 0. The functions cos(nπz/d) have zero slope at both faces, and each decays as exp(−n²π²αs/d²).

The initial coefficients follow by projection. A unit of heat at z = 0 has the projection cos 0 = 1 on every cosine. The integral of cos²(nπz/d) over the thickness is d/2 for n ≥ 1 and d for n = 0. The coefficients are therefore 2/d and 1/d, and

g = (1/d)·[1 + 2 Σ cos(nπz/d) exp(−n²π²αs/d²)], n = 1, 2, 3, …   (10)

The product of the two parts satisfies the heat equation in three dimensions. Superposition along the track, as in section 3, gives

θ = ∫₀^∞ (P/C) · exp{−[(ξ + vs)² + y²]/(4αs)}/(4παs) · g(z, s) ds.   (11)

The exponent splits as before, with r in the place of R. Each term of g leads to an integral of the type

∫₀^∞ exp(−a/s − bs) ds/s.

Substitute s = √(a/b)·exp(q). Then ds/s = dq and a/s + bs = 2√(ab) cosh q. With the modified Bessel function

K0(u) = ∫₀^∞ exp(−u cosh q) dq,

the integral over all q from −∞ to ∞ equals 2K0[2√(ab)]. Here a = r²/(4α). The n-th term has b = αλₙ² with

λₙ = √(λ² + n²π²/d²),

so that 2√(ab) = λₙr. The sum of the K0(λₙr) converges for r > 0, as the bound in section 8 shows, and this permits the exchange of sum and integral. Using αC = k, the field in the plate is

θ = P exp(−λξ)/(2πkd) · [K0(λr) + 2 Σ K0(λₙr) cos(nπz/d)].   (12)

Link with the half-space. Poisson's summation formula turns (10) into a sum of Gaussians centred at z = −2md, where m runs over all integers:

g = Σ 2 exp[−(z + 2md)²/(4αs)]/√(4παs).

Each term gives the time integral of section 3, with z + 2md in the place of z. Hence (12) is also

θ = P exp(−λξ)/(2πk) · Σ exp(−λRₘ)/Rₘ, Rₘ = √[r² + (z + 2md)²].   (13)

The term m = 0 is the half-space field (6). It grows without bound as the source is approached, while the sum of the other terms stays finite. Close to the source the plate field therefore approaches the half-space field.


8. The line-source limit

Average (12) over the thickness. Every cosine with n ≥ 1 has the mean zero, which leaves

mean of T − T0 = P exp[−vξ/(2α)] K0[vr/(2α)]/(2πkd).   (14)

This is the field of a line source through the plate with power P/d per unit length. It holds for the thickness average at any d.

The local temperature differs from this mean by the sum in (12). To bound the sum, use cosh q ≥ 1 + q²/2 in the definition of K0:

K0(u) ≤ exp(−u) ∫₀^∞ exp(−uq²/2) dq = √[π/(2u)]·exp(−u).

K0 decreases with its argument, and λₙ ≥ nπ/d. Therefore

K0(λₙr) ≤ √[d/(2nr)]·exp(−nπr/d) ≤ √[d/(2r)]·exp(−nπr/d).

The last expression forms a geometric series in n. Dividing its sum by the mean term gives the relative deviation

|θ − mean|/mean ≤ √(2d/r)/{[exp(πr/d) − 1]·K0(λr)}.   (15)

For fixed r and λ the right-hand side tends to zero as d → 0. In this limit the temperature is uniform through the thickness, and (14) gives the local temperature as well. This is the line-source limit of the point source.

Check of the energy. Consider a slice of the plate at fixed ξ, and let E be its excess heat per unit length of track, E = Cd ∫θ dy, with θ taken from (14). Integrating the Gaussian in (11) over y leaves

E = P ∫₀^∞ exp[−(ξ + vs)²/(4αs)]/√(4παs) ds.

The substitution s → a/(bs) in (5) gives the companion integral

∫₀^∞ s^(−1/2) exp(−a/s − bs) ds = √(π/b)·exp[−2√(ab)].

With a = ξ²/(4α) and b = αλ² it follows that

E = (P/v) exp[−λ(ξ + |ξ|)].   (16)

Behind the source E = P/v. This is the heat delivered per unit length of track, as conservation of energy requires for adiabatic faces.


9. Cooling rate in the line-source limit

On the centreline behind the source ξ = −r. With u = λr, equation (14) becomes

θ = P/(2πkd) · exp(u) K0(u).   (17)

Along this line ∂/∂ξ = −∂/∂r, so (7) gives ∂T/∂t = v ∂θ/∂r. The derivative of K0 is −K1, where

K1(u) = ∫₀^∞ exp(−u cosh q) cosh q dq.

Hence

∂T/∂t = −P/(2πkd) · vλ · exp(u)·[K1(u) − K0(u)].   (18)

Because cosh q ≥ 1, K1 exceeds K0, and the rate is negative.

A simple law follows far behind the source, where u → ∞. Set cosh q = 1 + m/u in the two integrals. Then

exp(u) K0(u) = u^(−1/2) ∫₀^∞ exp(−m) m^(−1/2)/√(2 + m/u) dm,
exp(u) [K1(u) − K0(u)] = u^(−3/2) ∫₀^∞ exp(−m) m^(1/2)/√(2 + m/u) dm.

As u → ∞ the root tends to √2. By dominated convergence the integrals tend to √(π/2) and ½√(π/2). The rise (17) thus approaches

θ → P/(2πkd)·√[π/(2u)] = P/[d√(4πkCvr)].   (19)

The rate (18) falls as u^(−3/2), which is the power of u in θ³. Taking the ratio of the two gives

∂T/∂t → −2πkC(vd/P)²(T − T0)³.   (20)

In the half-space the cooling rate on the track goes with the square of the temperature rise. In the plate far behind the source it goes with the cube, and the heat capacity and the thickness enter.


10. Illustration: aluminium sheet, 1 mm thick

The sheet is treated as a model with an assumed conductivity k = 200 W/(m K) and an assumed heat capacity C = 2.5 J/(cm³ K). The temperatures below are those of this model. The absorbed power is P = 200 W, the speed is v = 10 mm/s, and the sheet starts at T0 = 300 K. The question is the temperature and the cooling rate on the centreline, 10 mm behind the source.

Step 1, scales. The diffusivity is α = k/C = 80.0 mm²/s. The length 1/λ = 2α/v is 16.0 mm, so u = λr = 0.625. The temperature scale P/(2πkd) is 159 K.

Step 2, line-source limit. With r/d = 10, the bound (15) on the relative deviation from the thickness average is 1.4 × 10⁻¹⁴. Equation (14) therefore gives the local temperature at every depth to within this fraction of the rise.

Step 3, temperature. The Bessel function is K0(u) = 0.746. Equation (17) gives T − T0 = 222 K, hence T = 522 K. At the same distance ahead of the source, the factor exp(−2u) reduces the rise to 63.5 K.

Step 4, cooling rate. With K1(u) = 1.23, equation (18) gives ∂T/∂t = −90.4 K/s. The far-field law (20), evaluated at the same temperature rise, gives −85.7 K/s.

Step 5, comparison with the half-space. Equation (8) with the same k, P and distance gives a rise of 15.9 K. The ratio of the sheet value to this one is (r/d)·exp(u)·K0(u) = 13.9. The adiabatic lower face, which confines the heat to the sheet, accounts for this factor.